# Cohn's theorem and the sensitivity of percolating resistor networks: a numerical check

```python
# RESULT UNDER TEST (Cohn's theorem): for a linear resistor network with two
# terminals, dR/dr_b = (i_b/I)^2, with all other bond resistances fixed.
# R: total resistance; r_b: resistance of bond b; i_b: its current;
# I: total current. Currents below are solved for I = 1, so i_b is a fraction.
# Also tested: the exact finite-change law, the bound |i_b| <= I, and the
# activation energy of a network of thermally activated bonds.
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erf
from scipy.stats import norm


def solve_network(ends, r, source, drain):
    """Return resistance between two nodes and bond currents for I = 1."""
    u, v = ends[:, 0], ends[:, 1]
    n = ends.max() + 1
    g = 1.0 / r
    lap = np.zeros((n, n))
    np.add.at(lap, (u, u), g)
    np.add.at(lap, (v, v), g)
    np.add.at(lap, (u, v), -g)
    np.add.at(lap, (v, u), -g)
    inject = np.zeros(n)
    inject[source] = 1.0
    keep = np.arange(n) != drain
    phi = np.zeros(n)
    phi[keep] = np.linalg.solve(lap[np.ix_(keep, keep)], inject[keep])
    return phi[source], (phi[u] - phi[v]) / r


# ---------- five-bond bridge, symbolic ----------
bridge = [(0, 1), (0, 2), (1, 3), (2, 3), (1, 2)]
rs = sp.symbols("r1:6", positive=True)
lap_s = sp.zeros(4, 4)
for (a, b), res in zip(bridge, rs):
    lap_s[a, a] += 1 / res
    lap_s[b, b] += 1 / res
    lap_s[a, b] -= 1 / res
    lap_s[b, a] -= 1 / res
phi_s = lap_s[:3, :3].LUsolve(sp.Matrix([1, 0, 0]))
phi_s = [sp.cancel(sp.together(p)) for p in phi_s] + [sp.Integer(0)]
R_s = phi_s[0]
f_s = [sp.cancel((phi_s[a] - phi_s[b]) / res)
       for (a, b), res in zip(bridge, rs)]
for k in range(5):
    assert sp.cancel(sp.together(sp.diff(R_s, rs[k]) - f_s[k]**2)) == 0
    redistribution = sum(rs[j] * f_s[j] * sp.diff(f_s[j], rs[k])
                         for j in range(5))
    assert sp.cancel(sp.together(redistribution)) == 0

x = sp.symbols("x", positive=True)
values = dict(zip(rs, (1, 2, 2, 1, x)))
R_x = sp.cancel(R_s.subs(values))
f_x = [sp.cancel(f.subs(values)) for f in f_s]
terms = [(values[rs[k]] * f_x[k] * sp.diff(f_x[k], x)).subs(x, 1)
         for k in range(5)]
assert any(t != 0 for t in terms) and sum(terms) == 0
print("BRIDGE: bonds 0-1, 0-2, 1-3, 2-3, 1-2; source 0, drain 3")
print("resistances (kOhm): 1, 2, 2, 1, x")
print("R(x) (kOhm):", R_x)
print("dR/dx:", sp.factor(sp.diff(R_x, x)))
print("R at x=1 (kOhm):", R_x.subs(x, 1))
print("dR/dx at x=1:", sp.diff(R_x, x).subs(x, 1))
print("current fractions at x=1:", [f.subs(x, 1) for f in f_x])
print("current fractions at x=2:", [f.subs(x, 2) for f in f_x])
print("terms r_k f_k df_k/dx at x=1:", terms)
print("sum of these terms:", sum(terms))

# ---------- random complete networks: finite identity and bound ----------
rng = np.random.default_rng(7)
k6 = np.array([(a, b) for a in range(6) for b in range(a + 1, 6)])
for trial in range(200):
    ra = np.exp(2 * rng.normal(size=len(k6)))
    rb = np.exp(2 * rng.normal(size=len(k6)))
    Ra, ia = solve_network(k6, ra, 0, 5)
    Rb, ib = solve_network(k6, rb, 0, 5)
    scale = Ra + Rb + np.sum(np.abs((rb - ra) * ia * ib))
    assert abs(Rb - Ra - np.sum((rb - ra) * ia * ib)) < 1e-9 * scale
    assert np.max(np.abs(ia)) <= 1 + 1e-10

# ---------- thin-film channel: square lattice of activated bonds ----------
cells = 8
drain = (cells - 1) * cells + 1


def node(col, row):
    if col == 0:
        return 0
    if col == cells:
        return drain
    return 1 + (col - 1) * cells + row


links = [(node(c, y), node(c + 1, y))
         for c in range(cells) for y in range(cells)]
links += [(node(c, y), node(c, y + 1))
          for c in range(1, cells) for y in range(cells - 1)]
ends = np.array(links)
N = len(ends)

q, kB, hbar, h = const.e, const.k, const.hbar, const.h
T = 300.0
mean_E, sigma_E = 0.060, 0.020          # eV
cell = 20e-9                            # m, cell edge and film thickness
n0 = 1e24                               # m^-3, density at zero barrier
mu0 = 20e-4                             # m^2/Vs, mobility at zero barrier
mass = 0.3 * const.m_e
bias = 0.010                            # V
kT = kB * T / q                         # eV
r0 = 1 / (q * n0 * mu0 * cell)
E = mean_E + sigma_E * norm.ppf((np.arange(N) + 0.5) / N)
rng.shuffle(E)
assert E.min() > 0


def channel_R(beta, rounded=False):
    y = beta * E
    r = r0 * np.exp(y)
    if rounded:
        r = r * np.sqrt(np.pi / y) / 2 * erf(np.sqrt(y))
    return solve_network(ends, r, 0, drain)[0]


def activation(beta, rounded=False):
    d = 1e-3 * beta
    return (np.log(channel_R(beta + d, rounded))
            - np.log(channel_R(beta - d, rounded))) / (2 * d)


beta = 1 / kT
r = r0 * np.exp(beta * E)
R, f = solve_network(ends, r, 0, drain)
share = r * f**2 / R
assert abs(share.sum() - 1) < 1e-9

# derivative from central differences; truncation is at most 1e-6 relative
max_error = 0.0
R_th = np.zeros(N)
for b in range(N):
    up, down = r.copy(), r.copy()
    up[b] *= 1.001
    down[b] *= 0.999
    slope = (solve_network(ends, up, 0, drain)[0]
             - solve_network(ends, down, 0, drain)[0]) / (up[b] - down[b])
    error = abs(slope - f[b]**2)
    assert error < 2e-6 * f[b]**2 + 1e-7
    max_error = max(max_error, error)
    # finite changes, including complete removal of the bond
    ends_cut, r_cut = np.delete(ends, b, 0), np.delete(r, b)
    R_th[b] = solve_network(ends_cut, r_cut, ends[b, 0], ends[b, 1])[0]
    for factor in (0.5, 2.0):
        changed = r.copy()
        changed[b] *= factor
        delta = changed[b] - r[b]
        law = f[b]**2 * delta * (r[b] + R_th[b]) / (r[b] + R_th[b] + delta)
        actual = solve_network(ends, changed, 0, drain)[0] - R
        assert abs(actual - law) < 1e-9 * R
    R_open = solve_network(ends_cut, r_cut, 0, drain)[0]
    assert abs(R_open - R - f[b]**2 * (r[b] + R_th[b])) < 1e-9 * R

E_act = np.sum(share * E)
assert abs(activation(beta) - E_act) < 1e-7

top, high = np.argmax(f**2), np.argmax(E)
doubled = r.copy()
doubled[top] *= 2
dR_double = solve_network(ends, doubled, 0, drain)[0] - R
dR_open = solve_network(np.delete(ends, top, 0), np.delete(r, top),
                        0, drain)[0] - R
order = np.argsort(E)
thirds = [share[part].sum() for part in np.array_split(order, 3)]
half_count = np.searchsorted(np.cumsum(np.sort(share)[::-1]), 0.5) + 1
mu_eff = 1 / (q * n0 * cell * R)        # channel length equals its width

print(f"CHANNEL: {cells} x {cells} cells, {N} bonds, T = {T:.0f} K")
print(f"cell edge = film thickness: {cell*1e9:.0f} nm; "
      f"channel length = width: {cells*cell*1e9:.0f} nm")
print(f"barrier mean, spread: {mean_E*1e3:.0f}, {sigma_E*1e3:.0f} meV")
print(f"barrier min, max: {E.min()*1e3:.1f}, {E.max()*1e3:.1f} meV")
print(f"density and mobility at zero barrier: {n0*1e-6:.1e} cm^-3, "
      f"{mu0*1e4:.0f} cm2/Vs")
print(f"kT: {kT*1e3:.2f} meV; prefactor r0: {r0*1e-6:.4f} MOhm")
print(f"total resistance R: {R*1e-6:.4f} MOhm")
print(f"effective mobility: {mu_eff*1e4:.2f} cm2/Vs")
print(f"largest |finite difference - (i/I)^2|: {max_error:.1e}")
for label, b in (("most sensitive bond", top), ("highest-barrier bond", high)):
    print(f"{label}: barrier {E[b]*1e3:.1f} meV, r {r[b]*1e-6:.4f} MOhm")
    print(f"  |i/I| {abs(f[b]):.4f}, dR/dr {f[b]**2:.5f}, "
          f"power share {100*share[b]:.2f} %")
print(f"most sensitive bond, R_th: {R_th[top]*1e-6:.4f} MOhm")
print(f"  doubled, linear estimate of dR: {f[top]**2*r[top]*1e-6:.5f} MOhm")
print(f"  doubled, actual dR: {dR_double*1e-6:.5f} MOhm")
print(f"  opened, actual dR: {dR_open*1e-6:.5f} MOhm")
print("power share of low, middle, high barrier thirds (%): "
      + ", ".join(f"{100*s:.1f}" for s in thirds))
print(f"fewest bonds that take half the power: {half_count} of {N}")
print(f"activation energy, power-weighted: {E_act*1e3:.3f} meV")
print(f"activation energy, from slope of ln R: {activation(beta)*1e3:.3f} meV")

# ---------- sizes of neglected effects ----------
y_mean = mean_E / kT
shape = np.sqrt(np.pi / y_mean) / 2 * erf(np.sqrt(y_mean))
assert abs(quad(lambda s: np.exp(-y_mean * s**2), 0, 1)[0] - shape) < 1e-10
R_round = channel_R(beta, True)
Nc = 2 * (2 * np.pi * mass * kB * T / h**2)**1.5
z = mp.findroot(lambda s: -mp.re(mp.polylog(1.5, -s)) - n0 / Nc, n0 / Nc)
barrier_density = -mp.re(mp.polylog(1.5, -z * mp.exp(-y_mean)))
degeneracy = float(barrier_density / (n0 / Nc * mp.exp(-y_mean))) - 1
omega = np.sqrt(8 * E.max() * q / mass) / cell
wigner = (hbar * omega / (kB * T))**2 / 24
v_bond = np.max(np.abs(f * r)) / R * bias
arg = v_bond / (2 * kT)
nonlinear = np.sinh(arg) / arg - 1
path = np.sqrt(8 * kB * T / (np.pi * mass)) * mu0 * mass / q
beta_hot = q / (kB * 350.0)
print("NEGLECTED EFFECTS (effective mass 0.3 electron masses)")
print(f"parabolic barrier tops: R {R_round*1e-6:.4f} MOhm, "
      f"activation {activation(beta, True)*1e3:.1f} meV")
print(f"degeneracy, density on mean barrier: {100*degeneracy:+.1f} %")
print(f"tunnelling near top of highest barrier: {100*wigner:+.2f} %")
print(f"largest bond voltage at {bias*1e3:.0f} mV bias: {v_bond*1e3:.2f} mV")
print(f"  sinh-law rise of that bond's current: {100*nonlinear:.3f} %")
print(f"mean free path: {path*1e9:.2f} nm")
print(f"carriers per cell at zero, mean barrier: {n0*cell**3:.1f}, "
      f"{n0*cell**3*np.exp(-y_mean):.2f}")
print(f"activation shift if r0 varies as T^1: {-kT*1e3:.1f} meV")
print(f"at 350 K: R {channel_R(beta_hot)*1e-6:.4f} MOhm, "
      f"activation {activation(beta_hot)*1e3:.2f} meV")
print("all assertions hold")
```

Running it gives:

```
BRIDGE: bonds 0-1, 0-2, 1-3, 2-3, 1-2; source 0, drain 3
resistances (kOhm): 1, 2, 2, 1, x
R(x) (kOhm): (3*x + 4)/(2*x + 3)
dR/dx: (2*x + 3)**(-2)
R at x=1 (kOhm): 7/5
dR/dx at x=1: 1/25
current fractions at x=1: [3/5, 2/5, 2/5, 3/5, 1/5]
current fractions at x=2: [4/7, 3/7, 3/7, 4/7, 1/7]
terms r_k f_k df_k/dx at x=1: [-3/125, 4/125, 4/125, -3/125, -2/125]
sum of these terms: 0
CHANNEL: 8 x 8 cells, 113 bonds, T = 300 K
cell edge = film thickness: 20 nm; channel length = width: 160 nm
barrier mean, spread: 60, 20 meV
barrier min, max: 7.6, 112.4 meV
density and mobility at zero barrier: 1.0e+18 cm^-3, 20 cm2/Vs
kT: 25.85 meV; prefactor r0: 0.1560 MOhm
total resistance R: 1.4713 MOhm
effective mobility: 2.12 cm2/Vs
largest |finite difference - (i/I)^2|: 1.1e-08
most sensitive bond: barrier 22.7 meV, r 0.3750 MOhm
  |i/I| 0.3053, dR/dr 0.09320, power share 2.38 %
highest-barrier bond: barrier 112.4 meV, r 12.0429 MOhm
  |i/I| 0.0252, dR/dr 0.00064, power share 0.52 %
most sensitive bond, R_th: 0.8674 MOhm
  doubled, linear estimate of dR: 0.03495 MOhm
  doubled, actual dR: 0.02685 MOhm
  opened, actual dR: 0.11580 MOhm
power share of low, middle, high barrier thirds (%): 38.5, 36.1, 25.4
fewest bonds that take half the power: 24 of 113
activation energy, power-weighted: 56.526 meV
activation energy, from slope of ln R: 56.526 meV
NEGLECTED EFFECTS (effective mass 0.3 electron masses)
parabolic barrier tops: R 0.8586 MOhm, activation 46.8 meV
degeneracy, density on mean barrier: +7.9 %
tunnelling near top of highest barrier: +3.56 %
largest bond voltage at 10 mV bias: 2.48 mV
  sinh-law rise of that bond's current: 0.038 %
mean free path: 0.67 nm
carriers per cell at zero, mean barrier: 8.0, 0.79
activation shift if r0 varies as T^1: -25.9 meV
at 350 K: R 1.0757 MOhm, activation 56.83 meV
all assertions hold
```
